**Magnesium–hydrogen pairing: mass action and its physical root**

For total magnesium density $M$, total hydrogen density $H$ and mass-action constant $K$, the pair density is $c=2MH/(M+H+K+R)$, with $R^2=(M-H)^2+2K(M+H)+K^2$. The program asserts the state counting by enumerating a small lattice, and compares the root with full canonical averages for three sample sizes. For 1000 random parameter sets it asserts that one root lies between zero and $\min(M,H)$, and that the larger root exceeds $\max(M,H)$. It also asserts the limiting laws, the sensitivity to $K$, and a single crossing of the coupled balances on a grid for the example. For rough GaN parameters at 800 K, with $M=2\times10^{19}$ and $H=1\times10^{19}\ \mathrm{cm^{-3}}$, the ideal law pairs 87% of the hydrogen. Partial acceptor ionization lowers this to 77%, and an estimate of screening lowers it further to 62%. That estimate counts only holes and protons as screening charge, and weakens the pair binding while keeping the acceptor level fixed. The rows comparing four temperatures use the ideal law throughout. It understates the free hydrogen where much of the unpaired magnesium is neutral, most strongly at 300 K. The output also gives the sizes of some other neglected effects, the time for hydrogen to escape through an open surface, and hole densities at 300 K. The pair dissociation times are rough estimates that assume a single hop over the full barrier; diffusion in the long-range attraction can make them much shorter.

## Program and output

```python
"""Mg-H pairing at fixed total densities.

Result under test: (M-c)(H-c) = K c has exactly one root with
0 <= c <= min(M,H), namely c = 2 M H / (M + H + K + R), where
R^2 = (M-H)^2 + 2 K (M+H) + K^2 and K = (S/g) exp(-Eb/kT).
M, H: total magnesium and hydrogen; c: neutral pairs;
S: proton-site density; g: binding positions per Mg; Eb: binding energy.
The ideal law takes every unpaired Mg as Mg- and every unpaired H as H+.
Densities are in cm^-3, energies in eV, lengths in nm, temperatures in K.
Material parameters are rough typical values for Mg-doped GaN.
"""
from collections import Counter
from itertools import combinations
from math import comb, exp, log, pi, sqrt

import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e


def root_gap(M, H, K):
    return sqrt((M - H)**2 + 2*K*(M + H) + K*K)


def pair_density(M, H, K):
    return 2*M*H / (M + H + K + root_gap(M, H, K))


def free_hydrogen(M, H, K):
    """Cancellation-free form for M >= H."""
    return 2*K*H / (M - H + K + root_gap(M, H, K))


# Counting of states against explicit enumeration of a small lattice.
owner = [0]*4 + [1]*4 + [2]*4 + [-1]*7
counts = Counter()
for occupied in combinations(range(len(owner)), 4):
    hosts = [owner[i] for i in occupied if owner[i] >= 0]
    if len(set(hosts)) == len(hosts):
        counts[len(hosts)] += 1
for n in range(4):
    assert counts[n] == comb(3, n) * 4**n * comb(7, 4 - n)


def log_choose(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


# Full canonical average against the root, for growing samples.
finite_errors = []
for A in (20, 200, 2000):
    B, F, binding = A // 2, 1.0e6*A, 14.0
    n = np.arange(B + 1)
    logw = log_choose(A, n) + n*(log(4) + binding) + log_choose(F, B - n)
    weight = np.exp(logw - logw.max())
    mean_pairs = float((n*weight).sum() / weight.sum())
    K_number = F/4*exp(-binding)
    root_pairs = pair_density(A, B, K_number)
    finite_errors.append((mean_pairs - root_pairs)/A)
predicted_shift = K_number*root_pairs / root_gap(A, B, K_number)**2
measured_shift = mean_pairs - root_pairs
assert finite_errors[0] > finite_errors[1] > finite_errors[2] > 0
assert finite_errors[2] < 1e-3
assert abs(measured_shift/predicted_shift - 1) < 0.05

# Discriminant and signs at the ends of the physical range.
m, h, k, x = sp.symbols("m h k x", positive=True)
q = sp.expand((m - x)*(h - x) - k*x)
assert sp.expand(sp.discriminant(q, x)
                 - ((m - h)**2 + 2*k*(m + h) + k**2)) == 0
assert sp.expand(q.subs(x, m) + k*m) == 0
assert sp.expand(q.subs(x, h) + k*h) == 0

# Numerical location of both roots over six decades in each parameter.
rng = np.random.default_rng(4)
trial_count = 1000
for M, H, K in 10**rng.uniform(-3, 3, (trial_count, 3)):
    roots = np.roots([1, -(M + H + K), M*H]).real
    assert np.sum((roots > 0) & (roots < min(M, H))) == 1
    assert max(roots) > max(M, H)
    numeric = brentq(lambda y: (M - y)*(H - y) - K*y, 0, min(M, H),
                     xtol=1e-22, rtol=1e-13)
    assert abs(pair_density(M, H, K)/numeric - 1) < 1e-8
    if M >= H:
        free = brentq(lambda y: y*(M - H + y) - K*(H - y), 0, H,
                      xtol=1e-22, rtol=1e-13)
        assert abs(free_hydrogen(M, H, K)/free - 1) < 1e-8

# Weak binding, strong binding, and equal totals.
assert abs(pair_density(2, 1, 1e4)/(2/1e4) - 1) < 1e-3
assert abs(free_hydrogen(2, 1, 1e-4)/1e-4 - 1) < 1e-3
assert abs(free_hydrogen(1, 1, 1e-8)/1e-4 - 1) < 1e-3

# Example inputs.
M, H, T = 2.0e19, 1.0e19, 800.0
Eb, Ea, gap = 0.70, 0.20, 3.1
a_lat, c_lat = 0.319, 0.519
sites_per_unit, g = 4, 4
hole_mass, electron_mass, eps_r = 1.5, 0.2, 10.0
hydride_level = 2.0
attempt, migration, hop, thickness = 1e13, 0.70, 0.30, 500.0
second_shell = 0.40
formula_density = 2/(sqrt(3)/2*a_lat**2*c_lat)*1e21
S = sites_per_unit*formula_density


def mass_constant(temp, energy=Eb):
    return S/g*exp(-energy/(KB*temp))


def band_density(mass, temp):
    return 2*(2*pi*mass*const.m_e*const.k*temp/const.h**2)**1.5*1e-6


def fermi_level(acceptors, protons, temp, level=Ea):
    """Neutrality without electrons; energy measured from valence edge."""
    kt, nv = KB*temp, band_density(hole_mass, temp)

    def charge(ef):
        ionized = acceptors/(1 + 4*exp((level - ef)/kt))
        return nv*exp(-ef/kt) + protons - ionized
    return brentq(charge, -1, 3, xtol=1e-14)


def holes(acceptors, protons, temp, level=Ea):
    ef = fermi_level(acceptors, protons, temp, level)
    return band_density(hole_mass, temp)*exp(-ef/(KB*temp))


kT = KB*T
K = mass_constant(T)
R = root_gap(M, H, K)
c = pair_density(M, H, K)
free_H = free_hydrogen(M, H, K)
other_root = M + H + K - c
sensitivity = -K*c/R
step = 1e-4
difference = (pair_density(M, H, K*exp(step))
              - pair_density(M, H, K*exp(-step)))/(2*step)
assert abs(difference/sensitivity - 1) < 1e-6

coulomb = const.e/(4*pi*const.epsilon_0)*1e9/eps_r


def debye_length(mobile):
    return sqrt(eps_r*const.epsilon_0*kT/(const.e*mobile*1e6))*1e9


def screening_shift(mobile):
    return coulomb/debye_length(mobile)


# Contact limit of the screened minus the bare attraction.
test_length = debye_length(1e18)
r = 1e-4*test_length
contact = coulomb/r*(1 - exp(-r/test_length))
assert abs(contact/screening_shift(1e18) - 1) < 1e-3


def coupled_balance(pairs, screened):
    protons = H - pairs
    p = holes(M - pairs, protons, T)
    factor = exp(screening_shift(p + protons)/kT) if screened else 1.0
    return (p + protons)*protons - K*factor*pairs


grid = np.linspace(0, H, 301)
ion_products = [coupled_balance(y, False) + K*y for y in grid]
assert np.all(np.diff(ion_products) < 0)
for flag in (False, True):
    signs = np.sign([coupled_balance(y, flag) for y in grid])
    assert np.count_nonzero(np.diff(signs)) == 1
c_ion = brentq(coupled_balance, 0, H, args=(False,))
c_both = brentq(coupled_balance, 0, H, args=(True,))
p_ion = holes(M - c_ion, H - c_ion, T)
ion_fraction = (p_ion + H - c_ion)/(M - c_ion)
p_both = holes(M - c_both, H - c_both, T)
mobile = p_both + H - c_both

# Sizes of some other neglected effects.
remote = S - g*M
c_sites = brentq(lambda y: (M - y)*(H - y)
                 - y*(remote - H + y)/g*exp(-Eb/kT), 0, H)
ef = fermi_level(M - c_ion, H - c_ion, T)
eta = -ef/kT
fd = 2/sqrt(pi)*quad(lambda y: sqrt(y)/(1 + exp(y - eta)), 0, 60)[0]
degeneracy_error = 1 - fd/exp(eta)
electrons = band_density(electron_mass, T)*exp((ef - gap)/kT)
hydride_ratio = exp(2*(ef - hydride_level)/kT)
bjerrum = coulomb/kT
loose = S*1e-21*quad(lambda y: 4*pi*y*y*exp(bjerrum/y),
                     second_shell, bjerrum/2)[0]
loose_ratio = loose/(g*exp(Eb/kT))
diffusion = hop**2*attempt/6*exp(-migration/kT)
escape_time = thickness**2/(diffusion*free_H/H)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Finite-sample mean minus root", measured_shift, "pairs")
show("Predicted finite-sample shift", predicted_shift, "pairs")
show("Random parameter sets tested", trial_count)
show("Total Mg", M, "cm^-3")
show("Total H", H, "cm^-3")
show("Temperature", T, "K")
show("Thermal energy", kT, "eV")
show("Pair binding energy, rough", Eb, "eV")
show("Lattice constant a, rough", a_lat, "nm")
show("Lattice constant c, rough", c_lat, "nm")
show("Proton sites per GaN unit", sites_per_unit)
show("Binding positions per Mg", g)
show("Proton-site density", S, "cm^-3")
show("Mass-action constant K", K, "cm^-3")
show("Root gap R", R, "cm^-3")
show("Allowed root: pair density", c, "cm^-3")
show("Same pair density", c*1e-24, "angstrom^-3")
show("Rejected root", other_root, "cm^-3")
show("Free H, ideal law", free_H, "cm^-3")
show("Unpaired Mg, ideal law", M - c, "cm^-3")
show("Fraction of H paired, ideal law", c/H)
show("Sensitivity dc/dlnK", sensitivity, "cm^-3")
for temp in (300, 600, 800, 1000):
    kk = mass_constant(temp)
    print(f"T={temp} K: K={kk:.3e}, c={pair_density(M, H, kk):.4e},",
          f"free H={free_hydrogen(M, H, kk):.3e} cm^-3")
show("Acceptor level, rough", Ea, "eV")
show("Hole mass, rough", hole_mass, "electron masses")
show("Relative permittivity, rough", eps_r)
show("Pairs with partial ionization", c_ion, "cm^-3")
show("Free H with partial ionization", H - c_ion, "cm^-3")
show("Ionized part of unpaired Mg", ion_fraction)
show("Holes with partial ionization", p_ion, "cm^-3")
show("Pairs with ionization and screening", c_both, "cm^-3")
show("Debye length in that case", debye_length(mobile), "nm")
show("Binding lowered by screening", screening_shift(mobile), "eV")
show("Coulomb length e^2/(4 pi eps kT)", bjerrum, "nm")
show("Inner radius for loose pairs, rough", second_shell, "nm")
show("Loose-to-tight pair weight", loose_ratio)
show("Relative pair change, site filling", c_sites/c - 1)
show("Hole density error, Boltzmann law", degeneracy_error)
show("Electron-to-hole ratio, gap 3.1 eV rough", electrons/p_ion)
show("H-/H+ ratio, level 2.0 eV rough", hydride_ratio)
for energy in (Eb - 0.1, Eb + 0.1):
    fraction = pair_density(M, H, mass_constant(T, energy))/H
    print(f"Paired H fraction at Eb={energy:.2f} eV: {fraction:.4f}")
show("Migration barrier, rough", migration, "eV")
show("Attempt rate, rough", attempt, "s^-1")
show("Hop length, rough", hop, "nm")
show("Film thickness", thickness, "nm")
show("Escape time with open surface", escape_time, "s")
for temp in (300, 800):
    life = exp((Eb + migration)/(KB*temp))/attempt
    show(f"Pair dissociation time at {temp} K", life, "s")
K_room = mass_constant(300)
c_room = pair_density(M, H, K_room)
h_room = free_hydrogen(M, H, K_room)
p_room = holes(M - c_room, h_room, 300)
p_clean = holes(M, 0, 300)
assert p_room < p_clean
show("Holes at 300 K with pairs", p_room, "cm^-3")
show("Holes at 300 K without H", p_clean, "cm^-3")
show("Holes at 300 K with pairs, level 0.15 eV",
     holes(M - c_room, h_room, 300, 0.15), "cm^-3")
print("done: every assertion held")
```

It prints:

```
Finite-sample mean minus root: 0.08509 pairs
Predicted finite-sample shift: 0.08506 pairs
Random parameter sets tested: 1000
Total Mg: 2e+19 cm^-3
Total H: 1e+19 cm^-3
Temperature: 800 K
Thermal energy: 0.06894 eV
Pair binding energy, rough: 0.7 eV
Lattice constant a, rough: 0.319 nm
Lattice constant c, rough: 0.519 nm
Proton sites per GaN unit: 4
Binding positions per Mg: 4
Proton-site density: 1.749e+23 cm^-3
Mass-action constant K: 1.702e+18 cm^-3
Root gap R: 1.432e+19 cm^-3
Allowed root: pair density: 8.692e+18 cm^-3
Same pair density: 8.692e-06 angstrom^-3
Rejected root: 2.301e+19 cm^-3
Free H, ideal law: 1.308e+18 cm^-3
Unpaired Mg, ideal law: 1.131e+19 cm^-3
Fraction of H paired, ideal law: 0.8692
Sensitivity dc/dlnK: -1.033e+18 cm^-3
T=300 K: K=7.608e+10, c=1.0000e+19, free H=7.608e+10 cm^-3
T=600 K: K=5.768e+16, c=9.9430e+18, free H=5.702e+16 cm^-3
T=800 K: K=1.702e+18, c=8.6918e+18, free H=1.308e+18 cm^-3
T=1000 K: K=1.297e+19, c=5.3110e+18, free H=4.689e+18 cm^-3
Acceptor level, rough: 0.2 eV
Hole mass, rough: 1.5 electron masses
Relative permittivity, rough: 10
Pairs with partial ionization: 7.675e+18 cm^-3
Free H with partial ionization: 2.325e+18 cm^-3
Ionized part of unpaired Mg: 0.4558
Holes with partial ionization: 3.293e+18 cm^-3
Pairs with ionization and screening: 6.212e+18 cm^-3
Debye length in that case: 2.384 nm
Binding lowered by screening: 0.0604 eV
Coulomb length e^2/(4 pi eps kT): 2.089 nm
Inner radius for loose pairs, rough: 0.4 nm
Loose-to-tight pair weight: 0.1608
Relative pair change, site filling: 5.526e-05
Hole density error, Boltzmann law: 0.005748
Electron-to-hole ratio, gap 3.1 eV rough: 5.351e-18
H-/H+ ratio, level 2.0 eV rough: 2.351e-22
Paired H fraction at Eb=0.60 eV: 0.6503
Paired H fraction at Eb=0.80 eV: 0.9630
Migration barrier, rough: 0.7 eV
Attempt rate, rough: 1e+13 s^-1
Hop length, rough: 0.3 nm
Film thickness: 500 nm
Escape time with open surface: 0.3273 s
Pair dissociation time at 300 K: 3.303e+10 s
Pair dissociation time at 800 K: 6.601e-05 s
Holes at 300 K with pairs: 2.218e+17 cm^-3
Holes at 300 K without H: 3.148e+17 cm^-3
Holes at 300 K with pairs, level 0.15 eV: 5.729e+17 cm^-3
done: every assertion held
```
